**Coulomb correction to high-energy pair production in lead**

At high photon energy, the interactions with the nucleus beyond lowest order change the pair-production cross section by −(28/9)αZ²r_e² f(a), with f(a) = a² Σ 1/[n(n² + a²)]. Here a = Zα, α is the fine-structure constant, Z the nuclear charge and r_e the classical electron radius. The program asserts that the spin sum of the high-energy vertex and the energy mismatch agree with explicit Dirac spinors, and that the eikonal phase, Fourier transforms and radial moments agree with quadrature. It also asserts that direct integration over the impact plane reproduces the series for three values of a. A further assertion compares the complete screened cross section, computed without expanding in a or in the screening parameter, with the limiting formula. For lead, with the nucleus taken as a point charge, the output gives f = 0.3316 and a correction of −4.02 barn. With a model Yukawa screening length, the Born value of 47.6 barn falls to 43.6 barn in the complete-screening limit. The numerical value of f at this screening length is about 1.2% below the limit, and it approaches the limit when the screening parameter is made ten times smaller.

## Program and output

```python
"""Coulomb correction to high-energy electron-positron pair production.

Result under test: sigma = sigma_Born - (28/9) alpha Z^2 r_e^2 f(a),
f(a) = a^2 sum_{n>=1} 1/(n (n^2+a^2)), a = Z alpha.
For a Yukawa-screened nucleus, V = -a exp(-mu r)/r, at complete screening:
sigma = (28/9) alpha Z^2 r_e^2 [ln(1/mu) + 10/21 - f], mu << 1.
Units: hbar = c = electron mass = 1. x = electron energy fraction,
k = relative transverse momentum, r = transverse pair separation,
b1, b2 = distances of electron and positron from the nucleus in the plane.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import k0, k1, j0, j1, zeta

alpha = const.fine_structure
r_e = const.physical_constants["classical electron radius"][0]
mass_mev = const.physical_constants["electron mass energy equivalent in MeV"][0]
Z = 82
a_lead = Z * alpha


def f_series(a, terms=200000):
    n = np.arange(1, terms + 1, dtype=float)
    return a**2 * np.sum(1 / (n * (n**2 + a**2)))


# ---- Explicit Dirac spinors: vertex spin sum and energy mismatch ----
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)


def spinors(momentum, positron):
    energy = np.sqrt(1 + momentum @ momentum)
    small = np.einsum("i,ijk->jk", momentum, pauli) / (energy + 1)
    blocks = (small, np.eye(2)) if positron else (np.eye(2), small)
    return np.sqrt(energy + 1) * np.vstack(blocks), energy


def vertex(k, x, omega, direction):
    u, e_minus = spinors(np.array([k[0], k[1], x * omega]), False)
    v, e_plus = spinors(np.array([-k[0], -k[1], (1 - x) * omega]), True)
    zero = np.zeros((2, 2))
    alpha_e = np.block([[zero, pauli[direction]], [pauli[direction], zero]])
    return u.conj().T @ alpha_e @ v, e_minus + e_plus - omega


omega_test, x_test = 1.0e5, 0.3
k_a, k_b = np.array([0.7, -0.4]), np.array([1.1, 0.9])
spin_sum = 0.0
for direction in (0, 1):
    m_a, mismatch = vertex(k_a, x_test, omega_test, direction)
    m_b, _ = vertex(k_b, x_test, omega_test, direction)
    spin_sum += 0.5 * np.trace(m_a @ m_b.conj().T)
y_test = x_test * (1 - x_test)
spin_formula = 2 * (1 + (1 - 2 * y_test) * (k_a @ k_b)) / y_test
mismatch_formula = (1 + k_a @ k_a) / (2 * omega_test * y_test)
assert abs(spin_sum - spin_formula) < 1e-3 * abs(spin_formula)
assert abs(mismatch / mismatch_formula - 1) < 1e-4

# ---- Eikonal phase, Fourier transforms and radial moments ----
mu_t, b_t = 0.3, 0.8
line = 2 * quad(lambda z: np.exp(-mu_t * np.hypot(b_t, z)) / np.hypot(b_t, z),
                0, 150, limit=300)[0]
assert abs(line - 2 * k0(mu_t * b_t)) < 1e-7
for k in (0.5, 2.0):
    t0 = quad(lambda r: r * k0(r) * j0(k * r), 0, 45, limit=300)[0]
    t1 = quad(lambda r: r * k1(r) * j1(k * r), 0, 45, limit=300)[0]
    assert abs(t0 - 1 / (1 + k * k)) < 1e-7
    assert abs(t1 - k / (1 + k * k)) < 1e-7
moment1 = quad(lambda r: r**3 * k1(r)**2, 0, 40, limit=200)[0]
moment0 = quad(lambda r: r**3 * k0(r)**2, 0, 40, limit=200)[0]
assert abs(moment1 - 2 / 3) < 1e-7 and abs(moment0 - 1 / 3) < 1e-7
for x in (0.1, 0.5):
    shape = (x**2 + (1 - x)**2) * moment1 + moment0
    assert abs(shape - (1 - 4 * x * (1 - x) / 3)) < 1e-7


def excess(phi):
    """|exp(i phi)-1|^2 - phi^2, with a series where subtraction loses digits."""
    direct = 4 * np.sin(phi / 2)**2 - phi**2
    series = -phi**4 / 12 + phi**6 / 360
    return np.where(np.abs(phi) < 0.05, series, direct)


theta_x, theta_w = np.polynomial.legendre.leggauss(60)
log_x, log_w = np.polynomial.legendre.leggauss(160)


def plane_integrals(phase, log_max):
    """Integrals over the impact plane at unit pair separation.

    The phase changes sign when the two centres are exchanged, so the half
    plane nearer one centre suffices. Returns full, Born, and full minus Born.
    """
    log_min = -12.0
    result = np.zeros(3)
    for start in (0.0, np.pi / 2):
        theta = start + np.pi / 4 * (theta_x + 1)
        cosine = np.cos(theta)
        top = np.full_like(theta, log_max)
        right = cosine > 0
        top[right] = np.minimum(log_max, -np.log(2 * cosine[right]))
        half = (top - log_min)[:, None] / 2
        b1 = np.exp(log_min + half * (log_x[None, :] + 1))
        b2 = np.sqrt(b1**2 - 2 * b1 * cosine[:, None] + 1)
        weight = np.pi / 4 * theta_w[:, None] * half * log_w * b1**2
        phi = phase(b1, b2)
        parts = (4 * np.sin(phi / 2)**2, phi**2, excess(phi))
        result += [4 * np.sum(weight * part) for part in parts]
    return result


# ---- Unscreened correction: plane quadrature, line integral, series ----
plane_rows = []
for a in (0.2, a_lead, 1.5):
    plane = plane_integrals(lambda b1, b2: 2 * a * np.log(b2 / b1),
                            np.log(1e4))[2]
    one_dim = np.pi * quad(lambda t: float(excess(2 * a * t)) * np.cosh(t)
                           / np.sinh(t)**3, 1e-8, 40, limit=300)[0]
    f_plane, f_line = (-val / (4 * np.pi * a**2) for val in (plane, one_dim))
    f_sum = f_series(a)
    f_digamma = float(mp.re(mp.digamma(1 + 1j * a)) + mp.euler)
    assert abs(f_plane / f_sum - 1) < 1e-4
    assert abs(f_line / f_sum - 1) < 1e-6
    assert abs(f_digamma - f_sum) < 1e-9
    plane_rows.append((a, f_plane, f_sum))
f_lead = f_series(a_lead)

# ---- Share of the correction from distances > 5 r from the pair centre ----
cut = 5.0


def outer_ring(rho):
    angle = np.arange(64) * 2 * np.pi / 64
    c = rho * np.cos(angle)
    phi = a_lead * np.log((rho**2 + c + 0.25) / (rho**2 - c + 0.25))
    return rho * 2 * np.pi * np.mean(excess(phi))


outer = quad(outer_ring, cut, np.inf)[0]
outer_share = outer / (-4 * np.pi * a_lead**2 * f_lead)
assert abs(outer_share / (a_lead**2 / (8 * cut**2 * f_lead)) - 1) < 0.05

# ---- Complete screened cross section, no expansion in a or in mu ----
node, node_w = np.polynomial.legendre.leggauss(40)
root_r = 2 * (node + 1)
r_nodes = root_r**2
r_weights = 2 * node_w * 2 * root_r
density = r_nodes**3 * (2 / 3 * k1(r_nodes)**2 + k0(r_nodes)**2)


def screened_brackets(mu):
    """Cross sections divided by (28/9) alpha Z^2 r_e^2."""
    total = np.zeros(3)
    for r, w, d in zip(r_nodes, r_weights, density):
        eta = mu * r
        values = plane_integrals(
            lambda b1, b2: 2 * a_lead * (k0(eta * b1) - k0(eta * b2)),
            np.log(40 / eta))
        if eta > 1e-3:
            born_exact = 8 * np.pi * a_lead**2 / eta**2 * (1 - eta * k1(eta))
            assert abs(values[1] / born_exact - 1) < 1e-4
        total += w * d * values / np.pi
    return total / (28 / 9 * a_lead**2)


mu_lead = alpha * Z**(1 / 3)
numeric = screened_brackets(mu_lead)
numeric_weak = screened_brackets(mu_lead / 10)
born_formula = np.log(1 / mu_lead) + 10 / 21
born_weak = np.log(10 / mu_lead) + 10 / 21
# The formula omits terms of order mu^2 times squared logarithms.
assert abs(numeric[1] - born_formula) < 5e-3
assert abs(numeric_weak[1] - born_weak) < 2e-4
assert abs(numeric[2] / f_lead + 1) < 0.03
assert abs(numeric_weak[2] / f_lead + 1) < 2e-3
assert abs(numeric[0] - (born_formula - f_lead)) < 0.015

# ---- Lead: printed values ----
barn = 1e-28
unit = alpha * Z**2 * r_e**2 / barn
scale = 28 / 9 * unit
print(f"fine-structure constant alpha = {alpha:.9f}")
print(f"lead: Z = {Z}, a = Z alpha = {a_lead:.6f}, a^2 = {a_lead**2:.6f}")
partial = 0.0
for n in range(1, 6):
    term = a_lead**2 / (n * (n**2 + a_lead**2))
    partial += term
    print(f"series n = {n}: term = {term:.6f}, partial sum = {partial:.6f}")
print(f"Coulomb correction function f(lead) = {f_lead:.6f}")
print(f"lowest-order estimate zeta(3) a^2 = {zeta(3) * a_lead**2:.6f}")
for a, f_plane, f_sum in plane_rows:
    print(f"a = {a:.4f}: f from plane = {f_plane:.6f}, series = {f_sum:.6f}")
print(f"share of correction beyond 5 r from pair centre = {outer_share:.5f}")
print(f"spin sum, spinors = {spin_sum.real:.5f}, formula = {spin_formula:.5f}")
print(f"radial moments: K1 {moment1:.6f}, K0 {moment0:.6f}")
print(f"alpha Z^2 r_e^2 = {unit:.4f} barn")
print(f"(28/9) alpha Z^2 r_e^2 = {scale:.4f} barn")
print(f"Coulomb correction to total = {-scale * f_lead:.4f} barn")
print(f"spectrum correction at x = 1/2: {-4 * unit * f_lead * 2 / 3:.4f} barn")
print(f"screening parameter mu = {mu_lead:.6f} electron masses")
print(f"screening length 1/mu = {1 / mu_lead:.3f} reduced Compton lengths")
print(f"energy scale 2/mu = {2 * mass_mev / mu_lead:.2f} MeV")
print(f"ln(1/mu) = {np.log(1 / mu_lead):.5f}, 10/21 = {10 / 21:.5f}")
print(f"Born bracket: formula {born_formula:.5f}, numeric {numeric[1]:.5f}")
print(f"full bracket: formula {born_formula - f_lead:.5f}, "
      f"numeric {numeric[0]:.5f}")
print(f"numeric f at mu = {-numeric[2]:.6f}")
print(f"numeric f at mu/10 = {-numeric_weak[2]:.6f}")
print(f"Born cross section, formula = {scale * born_formula:.3f} barn")
print(f"corrected cross section, formula = "
      f"{scale * (born_formula - f_lead):.3f} barn")
print(f"corrected cross section, numeric = {scale * numeric[0]:.3f} barn")
print(f"reduction relative to Born = {100 * f_lead / born_formula:.2f} percent")
print("checks complete")
```

It prints:

```
fine-structure constant alpha = 0.007297353
lead: Z = 82, a = Z alpha = 0.598383, a^2 = 0.358062
series n = 1: term = 0.263657, partial sum = 0.263657
series n = 2: term = 0.041080, partial sum = 0.304737
series n = 3: term = 0.012754, partial sum = 0.317491
series n = 4: term = 0.005472, partial sum = 0.322963
series n = 5: term = 0.002824, partial sum = 0.325788
Coulomb correction function f(lead) = 0.331624
lowest-order estimate zeta(3) a^2 = 0.430411
a = 0.2000: f from plane = 0.046485, series = 0.046485
a = 0.5984: f from plane = 0.331624, series = 0.331624
a = 1.5000: f from plane = 1.021914, series = 1.021914
share of correction beyond 5 r from pair centre = 0.00541
spin sum, spinors = 11.78881, formula = 11.78857
radial moments: K1 0.666667, K0 0.333333
alpha Z^2 r_e^2 = 3.8963 barn
(28/9) alpha Z^2 r_e^2 = 12.1219 barn
Coulomb correction to total = -4.0199 barn
spectrum correction at x = 1/2: -3.4457 barn
screening parameter mu = 0.031703 electron masses
screening length 1/mu = 31.543 reduced Compton lengths
energy scale 2/mu = 32.24 MeV
ln(1/mu) = 3.45134, 10/21 = 0.47619
Born bracket: formula 3.92753, numeric 3.92892
full bracket: formula 3.59590, numeric 3.60141
numeric f at mu = 0.327507
numeric f at mu/10 = 0.331522
Born cross section, formula = 47.609 barn
corrected cross section, formula = 43.589 barn
corrected cross section, numeric = 43.656 barn
reduction relative to Born = 8.44 percent
checks complete
```
